# Why a higher resist index leaves the finest printed pitch unchanged: verification in Python

```python
# Result under test: in a flat resist film with a single dose threshold, the
# finest regular line pitch printed by one exposure is wavelength/(2*NA),
# whatever the refractive index of the resist.
# wavelength: vacuum wavelength (nm); NA: numerical aperture = index*sin(angle);
# x runs along the wafer, z runs down into the resist (surface at z = 0).
# Time factor exp(-i w t), so a positive imaginary index means absorption.
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron, lil_matrix
from scipy.sparse.linalg import spsolve

wavelength = 193.0
NA = 1.35
n_water = 1.44
resist_indices = (1.70, 1.90)
thickness = 100.0
k0 = 2 * np.pi / wavelength
pitch_limit = wavelength / (2 * NA)
field_period = wavelength / NA

print(f"vacuum wavelength: {wavelength:.0f} nm")
print(f"numerical aperture: {NA:.2f}")
print(f"water index: {n_water:.2f}")
print(f"resist thickness: {thickness:.0f} nm")
print(f"angle of edge wave in water: {np.degrees(np.arcsin(NA/n_water)):.1f} deg")
print(f"pitch limit wavelength/(2 NA): {pitch_limit:.2f} nm")
print(f"half-pitch limit: {pitch_limit/2:.2f} nm")


# Least optical path from a distant source in water to a point in the resist.
# Snell's law is not used: the crossing point is found by minimization.
def optical_path(x, z, n_resist, sin_water):
    distance = 1.0e7
    side = distance * sin_water
    height = distance * np.sqrt(1 - sin_water**2)

    def path(crossing):
        return (n_water * np.hypot(crossing + side, height)
                + n_resist * np.hypot(x - crossing, z))
    found = minimize_scalar(path, bounds=(x - 10 * z, x + z),
                            method="bounded", options={"xatol": 1e-6})
    return found.fun


# Signed TM fringe contrast of two downward waves, without reflection from below.
# E is obtained from H by numerical differentiation.
def tm_contrast_numeric(n_resist):
    kx = k0 * NA
    kz = k0 * np.sqrt(n_resist**2 - NA**2)

    def magnetic(x, z):
        return np.cos(kx * x) * np.exp(1j * kz * z)

    def intensity(x, z=30.0, h=0.01):
        ex = (magnetic(x, z + h) - magnetic(x, z - h)) / (2 * h)
        ez = (magnetic(x + h, z) - magnetic(x - h, z)) / (2 * h)
        return abs(ex)**2 + abs(ez)**2
    first, second = intensity(0.0), intensity(field_period / 4)
    return (first - second) / (first + second)


for n in resist_indices:
    sin_edge = NA / n_water
    span = 50.0
    rise = (optical_path(span, 60.0, n, sin_edge)
            - optical_path(-span, 60.0, n, sin_edge))
    # The mirror-image source doubles the rate of change of path difference.
    period_fermat = wavelength * 2 * span / (2 * rise)
    assert abs(period_fermat / pitch_limit - 1) < 1e-4
    angle = np.arcsin(NA / n)
    period_from_angle = (wavelength / n) / (2 * np.sin(angle))
    assert abs(period_from_angle / period_fermat - 1) < 1e-4

    axial = (optical_path(0, 90.0, n, 0.0) - optical_path(0, 40.0, n, 0.0)) / 50
    edge = (optical_path(0, 90.0, n, sin_edge)
            - optical_path(0, 40.0, n, sin_edge)) / 50
    slip_depth = wavelength / (n - np.sqrt(n**2 - NA**2))
    assert abs(wavelength / (axial - edge) / slip_depth - 1) < 1e-3

    tm_contrast = 1 - 2 * NA**2 / n**2
    assert abs(tm_contrast_numeric(n) - tm_contrast) < 1e-5
    print(f"resist index {n:.2f}: wavelength in resist {wavelength/n:.1f} nm")
    print(f"  edge-wave angle in resist: {np.degrees(angle):.1f} deg")
    print(f"  fringe period from least optical path: {period_fermat:.2f} nm")
    print(f"  depth for one-cycle slip, axial vs edge wave: {slip_depth:.0f} nm")
    print(f"  signed TM fringe contrast: {tm_contrast:.3f}")

n_zero = np.sqrt(2) * NA
assert abs(tm_contrast_numeric(n_zero)) < 1e-5
print(f"resist index at which TM contrast vanishes: {n_zero:.3f}")

ratio = resist_indices[1] / resist_indices[0]
needed_NA = NA * ratio
assert needed_NA > n_water
print(f"false pitch if resist angle stayed fixed: {pitch_limit/ratio:.2f} nm")
print(f"NA needed to keep that resist angle: {needed_NA:.3f}")


# Finite-difference solution of the TE wave equation in water/resist/substrate.
# Absorbing layers of complex-stretched depth close the top and the bottom.
def solve_wave(n_resist, n_substrate, trench=False):
    nx, dz = 60, 2.5
    dx = field_period / nx
    top, bottom = -210.0, 600.0
    nz = int(round((bottom - top) / dz))
    z = top + (np.arange(nz) + 0.5) * dz
    faces = top + np.arange(nz + 1) * dz

    def stretch(position):
        inside = np.maximum(0, np.maximum(-60 - position, position - 450))
        return 1 + 8j * (inside / 150)**2
    s, sf = stretch(z), stretch(faces)
    upper = 1 / (s * sf[1:]) / dz**2
    lower = 1 / (s * sf[:-1]) / dz**2
    second_z = diags([lower[1:], -(upper + lower), upper[:-1]], [-1, 0, 1])
    second_x = lil_matrix((nx, nx))
    for i in range(nx):
        second_x[i, i] = -2 / dx**2
        second_x[i, (i + 1) % nx] = 1 / dx**2
        second_x[i, (i - 1) % nx] = 1 / dx**2
    index = np.full((nz, nx), n_water, dtype=complex)
    index[z > 0] = n_resist
    index[z > thickness] = n_substrate
    if trench:
        rows = np.where((z > 0) & (z < 20))[0]
        index[rows[0]:rows[-1] + 1, :18] = n_water
    matrix = (kron(second_z, identity(nx)) + kron(identity(nz), second_x)
              + diags((k0 * index.ravel())**2))
    source = np.zeros((nz, nx), dtype=complex)
    source[np.argmin(abs(z + 40))] = np.cos(2 * np.pi * np.arange(nx) / nx)
    field = spsolve(matrix.tocsc(), source.ravel()).reshape(nz, nx)
    return z, abs(field)**2


def lateral_harmonics(z, intensity):
    dose = intensity[(z > 20) & (z < 40)].mean(axis=0)
    spectrum = abs(np.fft.rfft(dose))
    return spectrum / spectrum[0]


n_silicon = 0.88 + 2.78j
print(f"silicon index used: {n_silicon.real:.2f} + {n_silicon.imag:.2f}i")
for n in resist_indices:
    z, intensity = solve_wave(n, n_silicon)
    harmonics = lateral_harmonics(z, intensity)
    strongest = 1 + np.argmax(harmonics[1:])
    wave_period = field_period / strongest
    assert abs(wave_period / pitch_limit - 1) < 1e-9
    assert harmonics[1] < 1e-7 and harmonics[3:].max() < 1e-7
    assert abs(2 * harmonics[2] - 1) < 1e-6
    depth_dose = intensity[(z > 0) & (z < thickness)].mean(axis=1)
    swing = depth_dose.max() / depth_dose.min()
    print(f"wave simulation, index {n:.2f}: period {wave_period:.2f} nm")
    print(f"  max/min dose at the sampled depths on bare silicon: {swing:.2g}")

# Removing lateral uniformity must create harmonics finer than the limit.
z, intensity = solve_wave(1.70, 1.70, trench=True)
finer = lateral_harmonics(z, intensity)[3:].max()
assert finer > 1e-3
print(f"20 nm trenches: largest finer harmonic / mean dose: {finer:.4f}")


def depth_rate(z, intensity):
    i, j = np.argmin(abs(z - 20)), np.argmin(abs(z - 80))
    dose = intensity.mean(axis=1)
    return np.log(dose[i] / dose[j]) / (z[j] - z[i])


# Resist index below NA: same period, but fringes fade with depth.
n_low = 1.30
z, intensity = solve_wave(n_low, n_low)
fade_depth = 1 / (2 * k0 * np.sqrt(NA**2 - n_low**2))
# Two percent allows for grid error in the small difference NA^2 - n^2.
assert abs(depth_rate(z, intensity) * fade_depth - 1) < 0.02
assert abs(2 * lateral_harmonics(z, intensity)[2] - 1) < 1e-6
print(f"resist index {n_low:.2f}: 1/e intensity depth {fade_depth:.1f} nm")

# Absorption: transverse wavevector stays real, only the depth part is complex.
n_absorbing = 1.70 + 0.02j
z, intensity = solve_wave(n_absorbing, n_absorbing)
absorption = 2 * k0 * np.sqrt(n_absorbing**2 - NA**2).imag
# Five percent allows for weak reflection from the numerical absorbing layer.
assert abs(depth_rate(z, intensity) / absorption - 1) < 0.05
assert abs(2 * lateral_harmonics(z, intensity)[2] - 1) < 1e-6
loss = 1 - np.exp(-absorption * thickness)
print(f"imaginary resist index used: {n_absorbing.imag:.2f}")
print(f"intensity loss through resist by absorption: {100*loss:.0f} %")


# General periodic images: count printed lines in one repeat length.
def count_lines(printed):
    return int(np.sum(printed & ~np.roll(printed, 1)))


repeat = 520.0
max_lines = int(np.floor(2 * NA * repeat / wavelength))
x = np.arange(1200) * repeat / 1200
orders = np.arange(-8, 9)
step = wavelength / (repeat * NA)
waves = np.exp(2j * np.pi * np.outer(orders, x) / repeat)
rng = np.random.default_rng(4)
most_seen = 0
for trial in range(600):
    n = resist_indices[trial % 2]
    mask = rng.normal(size=17) + 1j * rng.normal(size=17)
    image = np.zeros(x.size)
    for source_point in rng.uniform(-1, 1, 3):
        pupil = source_point + orders * step
        passed = abs(pupil) <= 1
        kz = k0 * np.sqrt(n**2 - (NA * pupil[passed])**2)
        amplitudes = mask[passed] * np.exp(1j * kz * 50)
        image += abs(amplitudes @ waves[passed])**2
    threshold = rng.uniform(image.min(), image.max())
    most_seen = max(most_seen, count_lines(image > threshold))
assert 1 <= most_seen <= max_lines

# The bound is reached by the two outermost orders that fit in the pupil.
fitting = orders[abs(-1 + orders * step) <= 1 + 1e-12]
two_beam = abs(np.exp(2j * np.pi * fitting[0] * x / repeat)
               + np.exp(2j * np.pi * fitting[-1] * x / repeat))**2 / 4
single_tone = count_lines(two_beam > 0.6)
assert single_tone == max_lines
print(f"repeat length of test patterns: {repeat:.0f} nm")
print(f"most lines allowed per repeat: {max_lines}")
print(f"most lines seen in 600 random images: {most_seen}")
print(f"lines from two outermost orders: {single_tone}")
print(f"pitch of those lines: {repeat/single_tone:.2f} nm")

# Dual-tone response and separate development evade the single-tone bound.
dual_tone = count_lines((two_beam > 0.25) & (two_beam < 0.75))
shift = 2 * np.pi * (fitting[-1] - fitting[0]) * x / repeat + np.pi
shifted = (1 + np.cos(shift)) / 2
separate = count_lines((two_beam > 0.8) | (shifted > 0.8))
assert dual_tone == 2 * max_lines and separate == 2 * max_lines
assert np.ptp(two_beam + shifted) < 1e-10
print(f"lines with dual-tone response: {dual_tone}")
print(f"lines with two separately developed exposures: {separate}")

# Finite source poles: every source point must pass both diffraction orders.
# The pupil is treated as one-dimensional, which suits a pole narrow along y;
# a pole that extends further along y in a round pupil needs a larger pitch.
pole_width = 0.10
pole = np.linspace(1 - pole_width, 1, 201)
trial_pitches = np.arange(70, 85, 0.01)
usable = [p for p in trial_pitches
          if np.all(abs(pole - wavelength / (p * NA)) <= 1)]
pole_pitch = pitch_limit / (1 - pole_width / 2)
assert abs(min(usable) - pole_pitch) < 0.02
print(f"source pole width, fraction of pupil radius: {pole_width:.2f}")
print(f"smallest pitch passed by the whole pole: {pole_pitch:.2f} nm")

# Gaussian acid diffusion lowers contrast without changing the period.
blur = 7.0
u = np.linspace(-10 * blur, 10 * blur, 4001)
weights = np.exp(-u**2 / (2 * blur**2))
blur_numeric = np.sum(weights * np.cos(2*np.pi*u/pitch_limit)) / weights.sum()
blur_factor = np.exp(-2 * np.pi**2 * blur**2 / pitch_limit**2)
assert abs(blur_numeric - blur_factor) < 1e-8
print(f"acid-diffusion blur (standard deviation): {blur:.0f} nm")
print(f"contrast factor left by diffusion: {blur_factor:.2f}")

print("every check passed")
```

Output:

```
vacuum wavelength: 193 nm
numerical aperture: 1.35
water index: 1.44
resist thickness: 100 nm
angle of edge wave in water: 69.6 deg
pitch limit wavelength/(2 NA): 71.48 nm
half-pitch limit: 35.74 nm
resist index 1.70: wavelength in resist 113.5 nm
  edge-wave angle in resist: 52.6 deg
  fringe period from least optical path: 71.48 nm
  depth for one-cycle slip, axial vs edge wave: 289 nm
  signed TM fringe contrast: -0.261
resist index 1.90: wavelength in resist 101.6 nm
  edge-wave angle in resist: 45.3 deg
  fringe period from least optical path: 71.48 nm
  depth for one-cycle slip, axial vs edge wave: 343 nm
  signed TM fringe contrast: -0.010
resist index at which TM contrast vanishes: 1.909
false pitch if resist angle stayed fixed: 63.96 nm
NA needed to keep that resist angle: 1.509
silicon index used: 0.88 + 2.78i
wave simulation, index 1.70: period 71.48 nm
  max/min dose at the sampled depths on bare silicon: 1.8e+02
wave simulation, index 1.90: period 71.48 nm
  max/min dose at the sampled depths on bare silicon: 1.1e+02
20 nm trenches: largest finer harmonic / mean dose: 0.0078
resist index 1.30: 1/e intensity depth 42.2 nm
imaginary resist index used: 0.02
intensity loss through resist by absorption: 19 %
repeat length of test patterns: 520 nm
most lines allowed per repeat: 7
most lines seen in 600 random images: 5
lines from two outermost orders: 7
pitch of those lines: 74.29 nm
lines with dual-tone response: 14
lines with two separately developed exposures: 14
source pole width, fraction of pupil radius: 0.10
smallest pitch passed by the whole pole: 75.24 nm
acid-diffusion blur (standard deviation): 7 nm
contrast factor left by diffusion: 0.83
every check passed
```
